# Thermal healing length of a thin GaN film on an isothermal substrate

## Result and conditions

A GaN film of thickness $t$ and conductivity $k$ lies on a substrate held at a fixed temperature. Between them is an interface of area resistance $R$ (in m²K/W). Away from a long, narrow heater on the film, the thickness-averaged temperature rise falls as $e^{-|x|/L}$, with

$$L=\sqrt{k\,t\,R},\qquad\text{provided}\qquad B\equiv\frac{t}{kR}=\frac{t^2}{L^2}\ll 1 .$$

The number $B$ compares the film's own vertical resistance $t/k$ with $R$. When $B$ is not very small, two better forms are available:

$$L_1=\sqrt{k\,t\left(R+\frac{t}{3k}\right)},\qquad L_{\rm 2D}=\frac{t}{\mu},\quad \mu\tan\mu=B,\quad 0<\mu<\frac{\pi}{2}.$$

The first is the next approximation in $B$. The second is the decay length of the full two-dimensional heat problem. All three describe how far heat spreads sideways. The hot-spot temperature needs a separate calculation, given below.

## Model and heat balance

The heater is a gate finger, long compared with $L$ and, when a conducting substrate is included, with the substrate thickness too. The temperature then depends on two coordinates: $x$ along the film, across the finger, and $z$ downward from the top surface. Let $T(x,z)$ be the rise above the substrate temperature. The state is steady, $k$ is uniform, and no heat leaves through the top. The finger delivers a flux $q(x)$ into the top surface. Inside the film

$$\frac{\partial^2T}{\partial x^2}+\frac{\partial^2T}{\partial z^2}=0 .$$

The downward flux is $-k\,\partial T/\partial z$. It equals $q(x)$ at $z=0$. At $z=t$ it equals the flux through the interface,

$$q_b(x)=\frac{T(x,t)}{R},$$

since the substrate side is at zero rise. Define the thickness average $\theta(x)=\frac1t\int_0^tT\,dz$. Multiplying the heat equation by $k$ and integrating over $z$ gives

$$k\,t\,\theta''+k\left.\frac{\partial T}{\partial z}\right|_{t}-k\left.\frac{\partial T}{\partial z}\right|_{0}=0
\quad\Rightarrow\quad k\,t\,\theta''-q_b+q=0. \tag{1}$$

Nothing has been approximated so far, but (1) contains both the average $\theta$ and the bottom temperature hidden in $q_b$.

## The thin-film step

Away from the heater the vertical flux grows from zero at the insulated top to $q_b$ at the bottom. The temperature drop across the film is therefore at most about $q_bt/k$, while the drop across the interface is $q_bR$. Their ratio is $B$. If $B\ll1$, the bottom temperature is nearly the average, so $q_b\approx\theta/R$.

Under the heater the drop can be larger, up to about $qt/k$. For a wide heater this is again a fraction $B$ of the interface drop $qR$. For a narrow one the extra drop is confined to a width of about $t\ll L$, where little of the heat enters the substrate, so using $q_b\approx\theta/R$ there hardly changes the average. Equation (1) becomes

$$k\,t\,\theta''-\frac{\theta}{R}+q=0
\quad\Rightarrow\quad
\theta''=\frac{\theta}{L^2}-\frac{q}{k\,t},\qquad L^2=k\,t\,R. \tag{2}$$

The units of $ktR$ are (W/m K)(m)(m²K/W) = m², as required. Where $q=0$, the solution that vanishes far away is $e^{-|x|/L}$.

The length has a simple meaning. Per unit finger length, a film section of width $\ell$ has sideways resistance $\ell/(kt)$ and downward resistance $R/\ell$. The two are equal when $\ell^2=ktR$. Over shorter distances heat moves sideways more easily; over longer ones it prefers to go down. A poorer interface therefore spreads the heat further.

## A heater of finite width

Let the finger deliver power $P'$ per unit length, uniformly over $|x|<w/2$, so that $q=P'/w$ there. Put $a=w/(2L)$.

Inside the stripe, the constant $\theta=qR$ satisfies (2), because $qR/L^2=q/(kt)$. Adding the even homogeneous solution gives

$$\theta=qR+A\cosh\frac xL\quad\text{(inside)},\qquad \theta=C\,e^{-|x|/L}\quad\text{(outside)}.$$

Since $\theta''$ is finite, both $\theta$ and $\theta'$ are continuous at $x=w/2$:

$$qR+A\cosh a=C e^{-a},\qquad A\sinh a=-C e^{-a}.$$

Adding the two equations gives $qR+A(\cosh a+\sinh a)=0$, hence $A=-qR\,e^{-a}$. The second then gives $C=-A\,e^{a}\sinh a=qR\sinh a$. Thus

$$\theta_{\rm in}=qR\left[1-e^{-a}\cosh\frac xL\right],\qquad
\theta_{\rm out}=qR\,\sinh a\;e^{-|x|/L}. \tag{3}$$

The peak is $\theta(0)=qR(1-e^{-a})$. It has two useful limits:

- **Narrow stripe**, $w\ll L$ at fixed $P'$: $1-e^{-a}\approx a$, so $\theta(0)\to P'R/(2L)=\tfrac12P'\sqrt{R/(kt)}$. In this thin-film model, halving $R$ lowers the peak by a factor $\sqrt2$, not 2, because the heat then also spreads less. This concerns the thickness average for $B\ll1$. The surface peak responds less: in the worked example below, lowering $R$ from 20 to 10 m²K/GW takes it only from 46.0 to 38.8 K.
- **Wide stripe**, $w\gg L$: $\theta(0)\to qR$. Heat at the centre goes straight down, and sideways conduction matters near the edges, where $\theta\to qR/2$.

The heat that enters the substrate beyond a distance $X\ge w/2$, counting both sides, is

$$2\int_X^\infty\frac{\theta_{\rm out}}{R}\,dx=2qL\sinh a\;e^{-X/L}.$$

Dividing by the total $qw$ and using $2L/w=1/a$, the fraction entering within $|x|<X$ is

$$F(X)=1-\frac{\sinh a}{a}\,e^{-X/L}. \tag{4}$$

For a narrow stripe $F(L)=1-1/e$, about 63 %.

## When the film is not thin

Beyond the heater, try $T=e^{-\mu x/t}\cos(\mu z/t)$ for $x>0$. The two second derivatives are $+\mu^2T/t^2$ and $-\mu^2T/t^2$, so the heat equation holds. The $z$ derivative vanishes at $z=0$, as the insulated top requires. At the bottom, $-k\,\partial T/\partial z=T/R$ reads

$$\frac{k\mu}{t}\sin\mu=\frac{\cos\mu}{R}\quad\Rightarrow\quad \mu\tan\mu=B. \tag{5}$$

On $0<\mu<\pi/2$ the left side rises steadily from zero to infinity, so there is one root in this interval. Larger roots decay faster, and this one sets the far decay. For numerical work, find the zero of $\mu\sin\mu-B\cos\mu$ instead. It has no pole, and it changes sign from $-B$ to $\pi/2$ across the interval.

For small $B$, let $y=\mu^2$ and use $\tan\mu=\mu+\mu^3/3+2\mu^5/15+\dots$:

$$B=y\left(1+\frac y3+\frac{2y^2}{15}+\dots\right).$$

Taking the reciprocal, with $(1+u)^{-1}=1-u+u^2-\dots$,

$$\frac1B=\frac1y\left(1-\frac y3-\frac{2y^2}{15}+\frac{y^2}{9}+\dots\right)=\frac1y-\frac13-\frac{y}{45}+\dots$$

Since $y\approx B$ in the last term, $1/y=1/B+1/3+B/45+\dots$. Multiplying by $t^2$ and using $t^2/B=ktR$,

$$L_{\rm 2D}^2=\frac{t^2}{\mu^2}=k\,t\left(R+\frac{t}{3k}\right)+\frac{B\,t^2}{45}+\dots \tag{6}$$

The first bracket is $L_1^2$. To leading order, the simple $L$ is too short by the relative amount $B/6$, and $L_1$ by $B^2/90$.

The term $t/(3k)$ can also be seen directly. When $T$ varies slowly along $x$, $\partial^2T/\partial x^2$ is nearly independent of depth, so the vertical flux grows linearly as $q_bz/t$. Then

$$T(z)-T(t)=\int_z^t\frac{q_bz'}{k\,t}\,dz'=\frac{q_b(t^2-z^2)}{2kt},$$

whose average over the thickness is $\frac{q_b}{2kt}\left(t^2-\frac{t^2}{3}\right)=\frac{q_bt}{3k}$. Hence $\theta=q_b[R+t/(3k)]$, and (1) gives $L_1$. This correction belongs to the unheated film. Under a very wide heater the flux is $q$ at every depth, and the top surface rises by $q(R+t/k)$.

In the opposite limit, $R\to0$, $B$ grows without bound, $\mu\to\pi/2$ and $L_{\rm 2D}\to2t/\pi$. The simple formula would give zero. Heat supplied at the top must still cross the film, and it spreads sideways by a distance comparable with $t$ as it does so.

## Surface peak and a conducting substrate

For the hot spot, resolve the top flux into components $\cos\kappa x$ of unit amplitude. Let the structure below the film respond to a flux $q_b$ with a temperature $Zq_b$ at the film's bottom; for an isothermal substrate $Z=R$. With height $\zeta=t-z$ above the bottom, the amplitude in the film is

$$T=q_b\left[Z\cosh\kappa\zeta+\frac{\sinh\kappa\zeta}{k\kappa}\right].$$

It has the right temperature at $\zeta=0$, and its downward flux $k\,\partial T/\partial\zeta$ equals $q_b$ there. Setting the flux at $\zeta=t$ to one, with $s=\kappa t$,

$$q_b=\frac{1}{\cosh s+Zk\kappa\sinh s},\qquad
G_{\rm top}=\frac{Z+\tanh s/(k\kappa)}{1+Zk\kappa\tanh s},\qquad
G_{\rm mean}=\frac{1-q_b}{k\,t\,\kappa^2}. \tag{7}$$

The last expression is (1) with $\theta''=-\kappa^2\theta$ and $q=1$. At small $\kappa$ the difference $1-q_b$ loses digits. Use $g/(1+g)$ instead, with $g=2\sinh^2(s/2)+Zk\kappa\sinh s$.

A substrate of conductivity $k_s$ and thickness $d$, with its back at fixed temperature, obeys the same formula as a film with $Z=0$ beneath it. It adds in series with the interface:

$$Z=R+\frac{\tanh\kappa d}{k_s\kappa}. \tag{8}$$

The uniform stripe has the Fourier form $q(x)=\frac{P'}{\pi}\int_0^\infty\frac{\sin(\kappa w/2)}{\kappa w/2}\cos\kappa x\,d\kappa$, so the top or mean rise is

$$T(x)=\frac{P'}{\pi}\int_0^\infty\frac{\sin(\kappa w/2)}{\kappa w/2}\,G(\kappa)\cos\kappa x\,d\kappa. \tag{9}$$

For $\kappa d\gg1$ the substrate term is $1/(k_s\kappa)$. It is smaller than $R$ when $1/\kappa<k_sR$. If $L\ll k_sR$, the substrate thus hardly changes the components with $1/\kappa$ near $L$. Components of longer wavelength still add a broad background rise, which grows with the substrate thickness and can be noticeable even at $|x|=L$.

## Worked example

Take one finger of a radio-frequency GaN-on-diamond transistor: $t=1$ µm, $k=150$ W/(m K), $R=20$ m²K/GW, $P'=5$ W/mm and $w=0.5$ µm. Then

$$L=\sqrt{150\times10^{-6}\times20\times10^{-9}}\ \text{m}=1.73\ \text{µm}\;(1730\ \text{nm}),\qquad B=\frac{6.67}{20}=0.333 .$$

This $B$ is not very small. Adding $t/(3k)=2.22$ m²K/GW to $R$ gives $L_1=1.826$ µm. The root of (5) is $\mu=0.5472$, so $L_{\rm 2D}=1.828$ µm, which is 5.5 % above the simple value. A two-dimensional finite-volume solution, which does not use the thin-film step, also gives 1.828 µm; refining its cells from 50 to 25 nm moves the length by 0.12 nm.

With $t$ and $k$ fixed, changing $R$ gives:

| $R$ (m²K/GW) | $B$ | $L$ (µm) | $L_1$ (µm) | $L_{\rm 2D}$ (µm) |
|---|---|---|---|---|
| 10 | 0.667 | 1.225 | 1.354 | 1.359 |
| 20 | 0.333 | 1.732 | 1.826 | 1.828 |
| 40 | 0.167 | 2.449 | 2.517 | 2.517 |

At $R=200$ m²K/GW, where $B=0.033$, the finite-volume length is 5.51 µm against a simple value of 5.48 µm. The profile (3) then differs from the finite-volume average by at most 1.1 % of the peak. With $R$ near zero the computed length is 0.637 µm, in agreement with $2t/\pi$.

For the temperatures at $R=20$ m²K/GW, $q=10^{10}$ W/m², $qR=200$ K and $a=0.1443$. Equation (3) gives a peak of $200\,(1-e^{-0.1443})=26.9$ K; the narrow-stripe limit gives 28.9 K. The two-dimensional thickness average under the finger is 29.7 K, but the top surface reaches 46.0 K. The thin-film peak is thus 42 % below the surface peak. Of the missing 19.1 K, 16.3 K is the difference between the top surface and the thickness average under the finger; the rest is the error of (3) in that average. Use (9) for the hot spot, even when $B$ is small: at $B=0.033$ and the same $w$, (3) is within about 1 % of the average but still 16 % below the surface peak. The surface peak is also sensitive to the heated width, which in a real transistor is set by the high-field region near the drain edge of the gate and is only roughly known. At the same $P'$ it is 63 K for $w=0.1$ µm and 39 K for $w=1$ µm, while the average changes only from 31 to 28 K.

Equation (4) puts 63 % of the heat into the substrate within $|x|<1.73$ µm, while the finite-volume solution gives 59 %. The longer decay length alone would change the narrow-stripe value to $1-e^{-1.732/1.828}\approx61$ %, so it explains part of the difference.

## Comparison with a real device

The parameters are rough typical values for GaN on diamond, and $R$ depends strongly on the layer between the two materials. The first assumption to check is the isothermal substrate. For diamond with a rough $k_s=1200$ W/(m K) and $d=100$ µm, $k_sR=24$ µm, well above $L$. The substrate therefore changes the peak modestly: its surface value rises from 46.0 to 51.6 K. The background matters more in the tail. At $|x|=L$ the mean rise is 17.9 K instead of 12.4 K, and at $2L$ it is about doubled. At 10 µm from the finger the mean rise is 3.6 K instead of 0.135 K, so the exponential should not be used to estimate heating of distant parts. These values are for a finger much longer than the substrate is thick. A shorter finger gives a weaker background: beside the middle of a 100 µm finger, the rise at 10 µm is about 2.9 K. Neighbouring fingers, left out here, would warm the substrate further. A substrate of lower conductivity has a smaller $k_sR$ and departs sooner from the isothermal model.

Conductivity is the next concern. With an 85 °C base and the mean peak rise of 35.3 K found with diamond, the film under the finger is at 393 K. A rough law $k\propto T^{-1.4}$, starting from 150 W/(m K) at 300 K, lowers $k$ to 103 W/(m K) and $L$ to 1.43 µm, with $R$ and $t$ held fixed. This is a sizing estimate: the rise was computed with the room-temperature $k$, and the film is cooler away from the finger. The hot spot is affected more than the length: using 103 W/(m K) throughout the film raises the surface peak with diamond from 51.6 to about 67 K. At that conductivity $B$ is 0.49, so $L_1=1.54$ µm is the better value.

Fourier's law also needs phonon paths short compared with $t$ and, near the hot spot, with the heated width $w$. The kinetic estimate $3k/(Cv)$, with rough values $C=2.6$ MJ/(m³K) for the heat capacity and $v=5$ km/s for the sound speed, gives a mean free path of 35 nm. This single average hides any phonons with much longer paths, which the film surfaces would scatter. If that scattering lowered $k$ by an assumed 20 %, the simple length at 300 K would fall from 1.73 to 1.55 µm. A film conductivity measured at the thickness and temperature of use is therefore a better input than a bulk value. The numerical output below lists the main values used here.

## Numbers as computed

```
film thickness t = 1.00 um
film conductivity k (300 K) = 150 W/(m K)
interface resistance R = 20 m2K/GW
finger power P' = 5.0 W/mm
heated width w = 0.50 um
film vertical resistance t/k = 6.67 m2K/GW
ratio B = t/(kR) = 0.333
healing length sqrt(k t R) = 1.732 um = 1732 nm
corrected length = 1.826 um
exact mode length t/mu = 1.828 um
root mu = 0.5472
2D mesh length, 50 nm cells = 1.8278 um
2D mesh length, 25 nm cells = 1.8277 um
mesh shift of length = -0.12 nm
exact length above simple one = 5.5 %
R = 10 m2K/GW: B = 0.667, simple 1.225, corrected 1.354, exact 1.359 um
R = 20 m2K/GW: B = 0.333, simple 1.732, corrected 1.826, exact 1.828 um
R = 40 m2K/GW: B = 0.167, simple 2.449, corrected 2.517, exact 2.517 um
R near 0: mesh length = 0.6367 um
R near 0: 2t/pi = 0.6366 um
thin test case: R = 200 m2K/GW, B = 0.0333
thin case: simple length = 5.477 um
thin case: mesh length = 5.508 um
thin case: largest profile error = 1.10 % of peak
a = w/(2L) = 0.1443
stripe flux q = 1.00e+10 W/m2
fin peak, stripe = 26.9 K
fin peak, narrow source P'R/(2L) = 28.9 K
heat within L, fin = 63.1 %
heat within L, 2D mesh = 59.2 %
2D thickness-mean peak = 29.7 K
2D top-surface peak = 46.0 K
mesh top peak, 50 and 25 nm = 46.02, 45.99 K
diamond: k = 1200 W/(m K), thickness = 100 um
with diamond: mean peak = 35.3 K
with diamond: top-surface peak = 51.6 K
mean rise at 10 um, isothermal = 0.135 K
mean rise at 10 um, with diamond = 3.63 K
hot film (85 C base + mean peak): T = 393 K
hot film: k = 103 W/(m K)
hot film: simple length = 1.433 um
k lowered 20 %: length = 1.549 um
rough GaN heat capacity = 2.6 MJ/(m3 K)
rough GaN sound speed = 5.0 km/s
grey phonon mean free path = 35 nm
```
